# Why thin random cracks soften a film at vanishing porosity: a numerical check

```python
"""
Result under test: N randomly oriented flat circular cracks of radius a per unit
volume soften an isotropic solid (Young modulus E0, Poisson ratio nu) by
    E0/E = 1 + cE*rho,   K0/K = 1 + cK*rho,   rho = N*a^3  (first order in rho),
    cE = 16(1-nu^2)(10-3nu)/(45(2-nu)),   cK = 16(1-nu^2)/(9(1-2nu)),
whatever small volume the cracks enclose.
Independent road: a spheroidal void of aspect ratio alpha = half-opening/radius,
solved with a numerically integrated elastic Green operator, with alpha -> 0.
Tensors are 6x6 matrices in an orthonormal basis of symmetric 3x3 matrices.
Inside the tests E0 = 1 and a = 1.
"""
import numpy as np
import sympy as sp
from scipy.special import jv

pi = np.pi
basis = np.zeros((6, 3, 3))
for i in range(3):
    basis[i, i, i] = 1.0
for row, (i, j) in enumerate([(1, 2), (0, 2), (0, 1)], start=3):
    basis[row, i, j] = basis[row, j, i] = 1 / np.sqrt(2)
delta = np.array([1.0, 1, 1, 0, 0, 0])
J = np.outer(delta, delta) / 3
I6 = np.eye(6)


def young_coef(nu):
    return 16 * (1 - nu**2) * (10 - 3 * nu) / (45 * (2 - nu))


def bulk_coef(nu):
    return 16 * (1 - nu**2) / (9 * (1 - 2 * nu))


def spheroid_compliance(alpha, nu, liquid_bulk=0.0):
    """Extra compliance per unit volume fraction, for E0 = 1, dilute limit."""
    bulk, shear = 1 / (3 * (1 - 2 * nu)), 1 / (2 * (1 + nu))
    C0 = 3 * bulk * J + 2 * shear * (I6 - J)
    C1 = 3 * liquid_bulk * J
    C4 = np.einsum('aij,ab,bkl->ijkl', basis, C0, basis)
    # average over the sphere; sinh mapping resolves the narrow equatorial belt
    g, w = np.polynomial.legendre.leggauss(200)
    top = np.arcsinh(1 / alpha)
    u = top * (g + 1) / 2
    t = alpha * np.sinh(u)
    weight_t = w * top / 2 * alpha * np.cosh(u)
    az = 2 * pi * np.arange(8) / 8
    s = np.sqrt(np.maximum(0, 1 - t**2))
    n = np.stack([np.outer(s, np.cos(az)), np.outer(s, np.sin(az)),
                  np.outer(t / alpha, np.ones(8))], axis=-1).reshape(-1, 3)
    n /= np.linalg.norm(n, axis=1)[:, None]
    weight = np.repeat(weight_t / 8, 8)
    acoustic = np.einsum('ijkl,qj,ql->qik', C4, n, n)
    inverse = np.linalg.inv(acoustic)
    bn = np.einsum('aij,qj->qai', basis, n)
    P = np.einsum('q,qai,qik,qbk->ab', weight, bn, inverse, bn)
    S0 = np.linalg.inv(C0)
    return (I6 - S0 @ C1) @ np.linalg.inv(I6 + P @ (C1 - C0)) @ S0


def per_density(alpha, nu, liquid_bulk=0.0):
    """Extra compliance per unit rho = N a^3."""
    return 4 * pi * alpha / 3 * spheroid_compliance(alpha, nu, liquid_bulk)


def mean_axial(H):
    """Average over all load directions of the axial compliance."""
    g, w = np.polynomial.legendre.leggauss(6)
    total = 0.0
    for ct, wt in zip(g, w):
        for az in 2 * pi * np.arange(8) / 8:
            st = np.sqrt(1 - ct**2)
            m = np.array([st * np.cos(az), st * np.sin(az), ct])
            v = np.einsum('aij,i,j->a', basis, m, m)
            total += wt / 16 * (v @ H @ v)
    return total


# --- surface response of a half-space (wavenumber 1, shear modulus 1) ---
x, z, p, q, r_, s_ = sp.symbols('x z p q r s')
for nu_s in (sp.Rational(1, 10), sp.Rational(1, 4)):
    ux = (p + q * z) * sp.exp(-z) * sp.sin(x)
    uz = (r_ + s_ * z) * sp.exp(-z) * sp.cos(x)
    div = sp.diff(ux, x) + sp.diff(uz, z)
    eqs = []
    for comp, var, x0 in ((ux, x, sp.pi / 2), (uz, z, 0)):
        navier = (sp.diff(comp, x, 2) + sp.diff(comp, z, 2)
                  + sp.diff(div, var) / (1 - 2 * nu_s))
        poly = sp.expand(sp.expand(navier * sp.exp(z)).subs(x, x0))
        eqs += sp.Poly(poly, z).coeffs()
    szz = (2 * (sp.diff(uz, z) + nu_s / (1 - 2 * nu_s) * div)).subs({x: 0, z: 0})
    sxz = (sp.diff(ux, z) + sp.diff(uz, x)).subs({x: sp.pi / 2, z: 0})
    normal = sp.solve(eqs + [sxz, r_ - 1], [p, q, r_, s_], dict=True)[0]
    sliding = sp.solve(eqs + [szz, p - 1], [p, q, r_, s_], dict=True)[0]
    assert sp.simplify(szz.subs(normal) + 1 / (1 - nu_s)) == 0
    assert sp.simplify(sxz.subs(sliding) + 1 / (1 - nu_s)) == 0


# --- the square-root opening gives uniform traction inside the crack ---
def traction_integral(order, r):
    k = (np.arange(250000) + 0.5) * 0.01
    f = (np.sin(k) - k * np.cos(k)) / k * jv(order, k * r)
    coarse, fine = [np.sum(f * np.exp(-h * k)) * 0.01 for h in (0.02, 0.01)]
    return 2 * fine - coarse     # removes the error linear in the damping


uniform = [traction_integral(0, r) for r in (0.2, 0.5, 0.7)]
assert np.allclose(uniform, pi / 2, atol=2e-3)
assert np.allclose([traction_integral(2, r) for r in (0.2, 0.5, 0.7)], 0, atol=2e-3)

# --- crack compliances and orientation averages against the thin spheroid ---
worst = 0.0
for nu in (0.1, 0.25, 0.4):
    H = per_density(1e-5, nu)
    open_n = 16 * (1 - nu**2) / 3
    pairs = [(H[2, 2], open_n), (H[4, 4], open_n / (2 * (1 - nu / 2))),
             (mean_axial(H), young_coef(nu)),
             (delta @ H @ delta * 1 / (3 * (1 - 2 * nu)), bulk_coef(nu))]
    for numeric, formula in pairs:
        worst = max(worst, abs(numeric / formula - 1))
    assert abs(H[0, 0]) < 1e-3       # no response to load in the crack plane
    # sphere and crack of equal radius under hydrostatic load
    Hs = per_density(1.0, nu)
    ratio = (delta @ Hs @ delta) / (delta @ H @ delta)
    assert abs(ratio / (9 * pi / (8 * (1 + nu))) - 1) < 2e-4
    # pressure at which a thin void closes face-on
    thin = 1e-4
    closing = 1 / spheroid_compliance(thin, nu)[2, 2]
    assert abs(closing / (pi * thin / (4 * (1 - nu**2))) - 1) < 2e-3
    # trapped liquid: normal compliance divided by 1+R, shear untouched
    R = 4 * (1 - nu**2) * thin / (pi * thin)
    wet, dry = per_density(thin, nu, thin), per_density(thin, nu)
    assert abs(wet[2, 2] / dry[2, 2] * (1 + R) - 1) < 2e-3
    assert abs(wet[4, 4] / dry[4, 4] - 1) < 2e-3
    # energy release rate at unit stress by differencing the crack energy
    energy = lambda rad: 0.5 * H[2, 2] * rad**3
    release = (energy(1.001) - energy(0.999)) / (pi * (1.001**2 - 0.999**2))
    assert abs(release / (4 * (1 - nu**2) / pi) - 1) < 2e-4
assert worst < 2e-4

# --- average-strain identity on a hollow sphere, outer radius 1, unit tension ---
for nu in (0.1, 0.25, 0.4):
    bulk, shear = 1 / (3 * (1 - 2 * nu)), 1 / (2 * (1 + nu))
    for hole in (0.7, 0.01):
        A, B = np.linalg.solve([[3 * bulk, -4 * shear],
                                [3 * bulk, -4 * shear / hole**3]], [1, 0])
        wall = A + B / hole**3
        assert abs(3 * (A + B) - (1 / bulk + hole**3 * 3 * wall)) < 1e-10
    assert abs(wall - 1.5 * (1 - nu)) < 1e-5

# --- worked example: rough values in the regime of low-k interlayer films ---
E0, nu = 10.0, 0.25                      # GPa, none
a, c, thickness = 50.0, 1.0, 1000.0      # nm
N = 8e14                                 # cm^-3
film_stress, indent_pressure = 50.0, 1000.0     # MPa
water_bulk, hamaker, toughness = 2.2, 1e-19, 5.0   # GPa, J, J/m^2
bond_gap = 0.5                           # nm
alpha = c / a
rho = N * 1e-21 * a**3
phi = 4 * pi / 3 * alpha * rho
K0 = E0 / (3 * (1 - 2 * nu))
soft = young_coef(nu) * rho
E_film, K_film = E0 / (1 + soft), K0 / (1 + bulk_coef(nu) * rho)
soft_sphere = phi * mean_axial(spheroid_compliance(1.0, nu))
soft_finite = rho * mean_axial(per_density(alpha, nu))
E_inc, K_inc, steps = E0, K0, 2000       # cracks added little by little
for _ in range(steps):
    nu_now = 0.5 * (1 - E_inc / (3 * K_inc))
    E_inc *= 1 - young_coef(nu_now) * rho / steps
    K_inc *= 1 - bulk_coef(nu_now) * rho / steps
normal_part = 16 * (1 - nu**2) / 3 / 5
shear_part = 16 * (1 - nu**2) / 3 * (2 / 15) / (1 - nu / 2)
assert abs(normal_part + shear_part - mean_axial(per_density(1e-5, nu))) < 1e-3
R_water = 4 * (1 - nu**2) * water_bulk / (pi * E0 * alpha)
soft_wet = rho * (normal_part / (1 + R_water) + shear_part)
soft_wet_full = rho * mean_axial(per_density(alpha, nu, water_bulk / E0))
closure = 1e3 * pi * E0 * alpha / (4 * (1 - nu**2))
centre_jump = 8 * (1 - nu**2) * film_stress * 1e-3 * a / (pi * E0)
gap_stiff = hamaker / (2 * pi * (2 * c * 1e-9)**4)
crack_stiff = pi * E0 * 1e9 / (8 * (1 - nu**2) * a * 1e-9)
open_radius = np.sqrt(1 - (bond_gap / (2 * c))**2)
release = 4 * (1 - nu**2) * (film_stress * 1e6)**2 * a * 1e-9 / (pi * E0 * 1e9)


def show(label, value, unit='', fmt='.4g'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("TESTS")
show("largest relative error, crack formulas vs thin spheroid", worst, fmt='.1e')
show("traction integral at r = 0.5 a (pi/2 expected)", uniform[1], fmt='.5f')
print("INPUTS (rough, round)")
show("Young modulus of solid E0", E0, "GPa")
show("Poisson ratio", nu)
show("crack radius a", a, "nm")
show("crack half-opening c", c, "nm")
show("film thickness", thickness, "nm")
show("crack number density N", N, "cm^-3")
show("film tensile stress", film_stress, "MPa")
show("indenter contact pressure", indent_pressure, "MPa")
show("water bulk modulus", water_bulk, "GPa")
show("Hamaker constant", hamaker, "J")
show("film toughness", toughness, "J/m^2")
show("gap below which the rim is taken as bonded", bond_gap, "nm")
print("RESULTS")
show("aspect ratio alpha", alpha)
show("crack density rho = N a^3", rho)
show("porosity", 100 * phi, "%", '.3f')
show("coefficient cE", young_coef(nu), fmt='.4f')
show("  part from opening", normal_part, fmt='.4f')
show("  part from sliding", shear_part, fmt='.4f')
show("coefficient cK", bulk_coef(nu), fmt='.4f')
show("softening E0/E - 1, flat cracks", soft, fmt='.4f')
show("Young modulus with cracks", E_film, "GPa", '.3f')
show("bulk modulus of solid", K0, "GPa", '.3f')
show("bulk modulus with cracks", K_film, "GPa", '.3f')
show("softening, spheres of equal total volume", soft_sphere, fmt='.4f')
show("Young modulus with those spheres", E0 / (1 + soft_sphere), "GPa", '.3f')
show("softening ratio cracks/spheres", soft / soft_sphere, fmt='.2f')
show("bulk compliance ratio sphere/crack, equal radius", 9 * pi / (8 * (1 + nu)), fmt='.3f')
print("FIXED rho: alpha, porosity in %, first-order E0/E - 1")
for al in (1.0, 0.1, 0.01, 0.001, 0.0001):
    print(f"  {al:g}  {100*4*pi/3*al*rho:.5f}  {rho*mean_axial(per_density(al, nu)):.4f}")
print("NEGLECTED EFFECTS")
show("softening with the true aspect ratio", soft_finite, fmt='.4f')
show("Young modulus, incremental interaction scheme", E_inc, "GPa", '.3f')
show("share of cracks within a of a film face", 2 * a / thickness, fmt='.3f')
show("order of resulting change in E0/E", 2 * a / thickness * soft, fmt='.4f')
show("gap attraction stiffness / crack stiffness, centre", gap_stiff / crack_stiff, fmt='.4f')
show("softening if the narrow rim is bonded", soft * open_radius**3, fmt='.4f')
show("water stiffening ratio R", R_water, fmt='.2f')
show("softening, water-filled, thin-crack formula", soft_wet, fmt='.4f')
show("softening, water-filled, full spheroid", soft_wet_full, fmt='.4f')
show("face-on closure pressure", closure, "MPa", '.1f')
show("added centre opening under film stress", centre_jump, "nm", '.3f')
show("energy release rate under film stress", release, "J/m^2", '.4f')
show("energy release rate / toughness", release / toughness, fmt='.4f')
print("all assertions hold")
```

Output:

```
TESTS
largest relative error, crack formulas vs thin spheroid: 2.4e-05
traction integral at r = 0.5 a (pi/2 expected): 1.57077
INPUTS (rough, round)
Young modulus of solid E0: 10 GPa
Poisson ratio: 0.25
crack radius a: 50 nm
crack half-opening c: 1 nm
film thickness: 1000 nm
crack number density N: 8e+14 cm^-3
film tensile stress: 50 MPa
indenter contact pressure: 1000 MPa
water bulk modulus: 2.2 GPa
Hamaker constant: 1e-19 J
film toughness: 5 J/m^2
gap below which the rim is taken as bonded: 0.5 nm
RESULTS
aspect ratio alpha: 0.02
crack density rho = N a^3: 0.1
porosity: 0.838 %
coefficient cE: 1.7619
  part from opening: 1.0000
  part from sliding: 0.7619
coefficient cK: 3.3333
softening E0/E - 1, flat cracks: 0.1762
Young modulus with cracks: 8.502 GPa
bulk modulus of solid: 6.667 GPa
bulk modulus with cracks: 5.000 GPa
softening, spheres of equal total volume: 0.0168
Young modulus with those spheres: 9.835 GPa
softening ratio cracks/spheres: 10.49
bulk compliance ratio sphere/crack, equal radius: 2.827
FIXED rho: alpha, porosity in %, first-order E0/E - 1
  1  41.88790  0.8400
  0.1  4.18879  0.2185
  0.01  0.41888  0.1801
  0.001  0.04189  0.1766
  0.0001  0.00419  0.1762
NEGLECTED EFFECTS
softening with the true aspect ratio: 0.1840
Young modulus, incremental interaction scheme: 8.377 GPa
share of cracks within a of a film face: 0.100
order of resulting change in E0/E: 0.0176
gap attraction stiffness / crack stiffness, centre: 0.0119
softening if the narrow rim is bonded: 0.1599
water stiffening ratio R: 13.13
softening, water-filled, thin-crack formula: 0.0833
softening, water-filled, full spheroid: 0.0895
face-on closure pressure: 167.6 MPa
added centre opening under film stress: 0.597 nm
energy release rate under film stress: 0.0149 J/m^2
energy release rate / toughness: 0.0030
all assertions hold
```
